# Why silicon bands pair at X, and when zincblende splits them

## The observation

In a band structure of silicon calculated without spin-orbit coupling, the four valence bands reach the zone-boundary point X as two pairs, and the lowest two conduction bands meet there as well. In a zincblende crystal, which has the same atomic sites but two different atoms, some pairs separate at X. The upper valence pair does not.

The pairing in silicon comes from two symmetry operations that commute in ordinary space up to a lattice translation, and that translation multiplies every Bloch function at X by $-1$. Different atoms on the two sublattices remove one of the two operations. A second symmetry argument then decides which pairs are free to split.

## Two operations that anticommute at X

Take a perfect diamond lattice with cubic constant $a$, one sublattice at the fcc lattice points and the other displaced by $\boldsymbol\tau=(a/4)(1,1,1)$. Spin is ignored until stated otherwise. The point considered is $\mathbf X=(2\pi/a)(0,0,1)$. Two symmetries of the crystal are needed:

$$A:\ \mathbf r\to\boldsymbol\tau-\mathbf r,\qquad B:\ (x,y,z)\to(x,-y,-z).$$

$A$ is inversion about a bond centre and exchanges the sublattices. $B$ is a half-turn about an axis through an atom and keeps each sublattice in place.

Both reverse $\mathbf X$. Since $-\mathbf X=\mathbf X-2\mathbf X$, and $2\mathbf X=(4\pi/a)(0,0,1)$ is a reciprocal-lattice vector, $-\mathbf X$ and $\mathbf X$ label the same Bloch states. Both operations therefore act within the space of states at X, and both commute with the Hamiltonian $H$.

Apply them in the two orders:

$$AB:\ \mathbf r\to\boldsymbol\tau-B\mathbf r,\qquad BA:\ \mathbf r\to B\boldsymbol\tau-B\mathbf r .$$

The results differ by the translation

$$\mathbf t=\boldsymbol\tau-B\boldsymbol\tau=\frac a4(1,1,1)-\frac a4(1,-1,-1)=\frac a2(0,1,1),$$

which is a lattice vector. Hence $AB=T(\mathbf t)\,BA$. With the convention $T(\mathbf t)\psi(\mathbf r)=\psi(\mathbf r-\mathbf t)$, a Bloch function at X is multiplied by

$$e^{-i\mathbf X\cdot\mathbf t}=e^{-i(2\pi/a)(a/2)}=e^{-i\pi}=-1 .$$

On the states at X, then,

$$AB=-BA .$$

Repeating $A$ gives $\boldsymbol\tau-(\boldsymbol\tau-\mathbf r)=\mathbf r$, so $A^2=1$ and its eigenvalues are $\pm1$. Let $\psi$ have energy $E$ and $A\psi=\psi$. Then $B\psi$ also has energy $E$, because $B$ commutes with $H$, while

$$A(B\psi)=-BA\psi=-B\psi .$$

States with different eigenvalues of $A$ are orthogonal, so $B\psi$ is a second, independent state. The same argument starts equally well from $A\psi=-\psi$. Each energy level thus contains as many states with $A=+1$ as with $A=-1$, and its degeneracy is even. Only the commutation of $H$ with $A$ and $B$ was used. The result therefore holds for every band, and for local and nonlocal one-electron potentials alike, provided they have the crystal symmetry.

## What inversion alone does not do

The position of the second sublattice, a quarter of the way along the cube diagonal, is essential. In an fcc crystal with one atom per cell, inversion can be taken about an atom, $\mathbf r\to-\mathbf r$. It commutes with $B$ without any translation, and the argument gives no pairing. Diagonalization for a random potential with that symmetry does find single levels at X.

The choice of $\mathbf k$ matters too. At $\Gamma$ the translation factor is $+1$. At $\mathbf L=(\pi/a)(1,1,1)$, $B$ changes the wave vector by $-(2\pi/a)(0,1,1)$, which is not a reciprocal vector of the fcc lattice, so $B$ does not act within the states at L. A random potential with diamond symmetry gives both single and double levels at L, whereas all its 58 levels at X, in a basis of 116 plane waves, are double.

## Two kinds of doublet

To see what survives in zincblende, add the half-turn $C:(x,y,z)\to(-x,-y,z)$ and the mirror $M:(x,y,z)\to(y,x,z)$. With $A$, $B$ and the lattice translations they generate all symmetries that keep X.

$C$ commutes with $B$ and $M$. With $A$ it leaves the translation $\boldsymbol\tau-C\boldsymbol\tau=(a/2)(1,1,0)$, whose phase at X is $+1$, so it commutes with $A$ also. A doublet can therefore be labelled by $C=+1$ or $C=-1$.

The mirror leaves $\boldsymbol\tau$ unchanged, so $MA=AM$. It turns the half-turn about $x$ into the half-turn about $y$, which is $BC$. Thus

$$MB=BCM .$$

- For $C=+1$, $M$ commutes with everything and is a fixed number, $\pm1$, on each irreducible set of states.
- For $C=-1$, $MB=-BM$. The product $MA$ then satisfies $MAB=-MBA=BMA$. It commutes with everything and is a fixed number, $MA=\pm1$.

In either case the pair $\psi,\,B\psi$ is closed under all the operations. Symmetry therefore requires twofold degeneracy and no more. Complex conjugation adds nothing: it commutes with $A$, $B$, $C$ and $M$, so $\psi$ can be replaced by its real or imaginary part, and the pair is then closed under conjugation. A larger degeneracy would be accidental.

## Making the sublattices different

Write the zincblende Hamiltonian as $H+sW$. Here $W$ is the part of the potential that changes sign when the sublattices are exchanged, and $s$ measures the inequivalence:

$$AWA=-W,\qquad BW=WB .$$

$A$ is no longer a symmetry for $s\neq0$, but $B$, $C$ and $M$ are, because they leave each sublattice in place.

**Doublets with $C=-1$.** $B$ and $M$ still anticommute. The argument used for $A$ and $B$ now works with $M$ and $B$: if $M\psi=\pm\psi$, then $B\psi$ has the same energy and the opposite eigenvalue of $M$. These levels stay double for any $s$.

**Doublets with $C=+1$.** The remaining operations all commute, and none requires a partner. To find the splitting, form eigenstates of $B$ from $\psi$ with $A\psi=\psi$:

$$\varphi_\pm=\frac{\psi\pm B\psi}{\sqrt2},\qquad B\varphi_\pm=\pm\varphi_\pm,\qquad A\varphi_\pm=\varphi_\mp .$$

$W$ commutes with $B$, so it does not mix $\varphi_+$ and $\varphi_-$. Let $v=\langle\varphi_+|W|\varphi_+\rangle$. Then

$$\langle\varphi_-|W|\varphi_-\rangle=\langle\varphi_+|AWA|\varphi_+\rangle=-v .$$

To first order the levels move by $\pm sv$, and the splitting is

$$\Delta E=2|v|\,s\qquad(s\ge0).$$

Exchanging the atoms reverses $s$ and interchanges the roles of $\varphi_+$ and $\varphi_-$. The energy difference is therefore odd in $s$, and the first correction is of order $s^3$. Symmetry allows $v\ne0$ but does not fix its size, which is why inequivalence *can* split a level. For a random potential with zincblende symmetry, all levels with $C=+1$ are single and all with $C=-1$ are double.

## The same result in plane waves

The lowest states at X are built largely from the waves with wave vectors $(0,0,1)$ and $(0,0,-1)$, in units of $2\pi/a$. Their direct coupling is the potential component at $\mathbf G=(0,0,2)$. If the two atoms contribute $v_1(G)$ and $v_2(G)$,

$$V(\mathbf G)=v_1+v_2e^{-i\mathbf G\cdot\boldsymbol\tau}=v_1-v_2,$$

because $\mathbf G\cdot\boldsymbol\tau=(4\pi/a)(a/4)=\pi$. Equal atoms cancel.

This is not yet a proof, since the waves also couple indirectly through the four waves $(\pm1,\pm1,0)$. Now $v_1$ and $v_2$ refer to $|\mathbf G|^2=3$. Through $(1,1,0)$ and $(-1,-1,0)$ the product of the two couplings is $(v_1+iv_2)^2$, and through the other two waves it is $(v_1-iv_2)^2$. The sum is

$$2(v_1+iv_2)^2+2(v_1-iv_2)^2=4(v_1^2-v_2^2).$$

This vanishes for equal atoms although no single path does. The anticommutation rule guarantees such cancellation however many steps are taken.

## How large: a silicon-like model

The example uses $a=0.543$ nm and a local empirical pseudopotential. The sums $v_1+v_2$ are $-2.86$, $0.54$ and $1.09$ eV at $|\mathbf G|^2=3$, 8 and 11 in units of $(2\pi/a)^2$, rough typical values for silicon. The zincblende partner keeps $a$ and these sums fixed and adds differences $v_1-v_2$ of 1.0, 0.7 and 0.1 eV at $|\mathbf G|^2=3$, 4 and 11. These are round values of the size met in III–V compounds and represent no particular material.

Energies at X, each measured from the crystal's own valence top at $\Gamma$, are:

| Level | $C$ | Diamond (eV) | Zincblende (eV) |
|---|---|---|---|
| Lowest valence | $+1$ | $-8.34$ (double) | $-9.84,\ -6.58$ |
| Top valence | $-1$ | $-3.01$ (double) | $-2.69$ (double) |
| Conduction | $+1$ | $0.95$ (double) | $1.42,\ 1.81$ |

These values are for a 125 eV cutoff; at convergence they move by up to 7 meV, so the last digit can change by one. The full splittings are 3.26 eV for the lowest valence pair and 0.39 eV for the conduction pair. The first-order values $2|v|$ at $s=1$ are 3.29 and 0.37 eV, within 1% and 4% of the full ones. The same inequivalence thus splits two allowed doublets by amounts that differ by a factor of eight. The splitting of one level is no measure of the splitting of another.

The plane-wave estimate separates two contributions to the valence splitting. The direct coupling is 0.70 eV, which alone would give $2\times0.70=1.4$ eV. For the indirect paths, $4(v_1+v_2)(v_1-v_2)=4(-2.86)(1.0)=-11.4$ eV². The intermediate waves lie higher by one kinetic unit, 5.10 eV, so the second-order coupling is $(-11.4)/(-5.10)=2.24$ eV, with the same sign as the direct term. The two together would give $2(0.70+2.24)=5.9$ eV. The remaining second-order paths, through higher plane waves, reduce the indirect coupling to 1.95 eV and the estimate to 5.3 eV, still well above the full 3.26 eV. The indirect paths matter, but the series cut at second order is not quantitative here.

## Bands crossing at X

The degeneracy also shapes the conduction valley. Move along $\Gamma$–X by a small $q$ from X. For a local potential,

$$e^{-iqz}He^{iqz}=H+\frac{\hbar q}{m}p_z+\frac{\hbar^2q^2}{2m}.$$

Both $A$ and $B$ reverse $p_z$. Oddness under $B$ removes its diagonal elements in $\varphi_\pm$. Oddness under $A$ gives

$$\langle\varphi_+|p_z|\varphi_-\rangle=-\langle\varphi_-|p_z|\varphi_+\rangle=-\langle\varphi_+|p_z|\varphi_-\rangle^*,$$

so the off-diagonal element is imaginary. Writing $(\hbar/m)\langle\varphi_+|p_z|\varphi_-\rangle=iu$ and including $W$, the doublet is described near X by

$$\begin{pmatrix}sv&iuq\\-iuq&-sv\end{pmatrix},\qquad E-\bar E=\pm\sqrt{s^2v^2+u^2q^2},$$

where $\bar E$ is the mean of the two levels. In diamond, $s=0$ and the bands cross with slopes $\pm u$. If $u\neq0$, one branch falls on each side of X, so the conduction minimum cannot lie at X.

For $C=-1$ the slope vanishes. There $M=\pm A$ within the doublet, and $M$ leaves $p_z$ unchanged while $A$ reverses it, so every matrix element equals its own negative.

The conduction slope in the model is $|u|=0.154$ eV nm. The minimum lies at $0.854$ of the distance from $\Gamma$ to X, or

$$q_0=(1-0.854)\frac{2\pi}{0.543\ \text{nm}}=1.69\ \text{nm}^{-1}$$

from X. If the lower branch is approximated by $E_X-|u|q+\alpha q^2$, its minimum is at $q_0=|u|/2\alpha$ and its depth is $|u|q_0/2=0.154\times1.69/2=0.13$ eV. Direct diagonalization also gives 0.13 eV, so the valley follows from the crossing and a nearly constant curvature.

The same form gives an estimate for zincblende. Let $\Delta=|sv|$ and $D=|u|q_0=0.26$ eV, so that $\alpha=u^2/2D$. Setting the derivative of $\alpha q^2-\sqrt{\Delta^2+u^2q^2}$ to zero at $q\ne0$ gives $\sqrt{\Delta^2+u^2q^2}=D$, which requires $\Delta<D$. The depth below the lower X level is then

$$-\Delta-\left(\frac{D^2-\Delta^2}{2D}-D\right)=\frac{(D-\Delta)^2}{2D}.$$

With half the conduction splitting, $\Delta=0.19$ eV, this is about 0.01 eV; for $\Delta>D$ the minimum would sit at X. The estimate carries $u$ and $\alpha$ over from diamond, which is too crude to settle so small a depth. Direct diagonalization of the zincblende model along the line puts the minimum at X itself: at $s=1$ the inequivalence has removed the off-centre valley. The margin is small. At $s=0.8$ a valley about 2.5 meV deep survives, and real III–V crystals such as GaP keep a shallow off-centre minimum, so this outcome is not general.

## Spin, strain and real silicon

With spin-orbit coupling, $B$ also rotates the spin, but $A$ does not touch it, and $AB=-BA$ still holds. Time reversal keeps X and commutes with $A$, so each state has a Kramers partner with the same $A$. $B$ supplies two more states with opposite $A$. Diamond levels at X are therefore at least fourfold, counting spin.

A coupling scaled to split the valence top at $\Gamma$ by 0.04 eV, roughly the silicon value, leaves the quartets intact and moves the three X levels by at most 0.03 meV on the model's fixed energy scale. The valence top at $\Gamma$ itself rises by about 13 meV, one third of its splitting, so energies measured from it fall by about that amount. The shift at X has no first-order part: within a quartet the perturbation must be a multiple of the identity, and its trace over spin is zero. In the zincblende model the same coupling, taken equal on both atoms, splits the top valence level by 9 meV. The protection of that level in zincblende thus ends when spin-orbit coupling is included. The sizes of this splitting and of the shift in diamond depend on the radial range assumed for the coupling, which the splitting at $\Gamma$ does not fix, so they are only indications for this model: other radial forms give 6 to 12 meV for the splitting and up to 0.07 meV for the shift.

Strain can matter more. Shifting one sublattice by 0.001 nm along $z$, about 0.4% of the bond length, preserves inversion about the new bond centre but destroys $B$. With a form factor of $-2.20$ eV at $|\mathbf G|^2=4$, which drops out for the unshifted crystal, the lowest valence, top valence and conduction doublets split by 87, 49 and 58 meV. These numbers depend on form factors that the unshifted crystal does not fix: $-1.65$ eV at $|\mathbf G|^2=4$ lowers them by about 12, 4 and 2 meV, and a term of 0.9 eV at $|\mathbf G|^2=12$ lowers the conduction value by about 7 meV, so they are good to roughly 15%. Symmetry allows an $xy$ shear to produce such a shift. The sheared lattice also destroys $B$ directly, and that effect can exceed the effect of the shift, so the shift alone does not give the size of a shear splitting. Any strain along the cube axes, equal or unequal, preserves $A$, $B$ and the phase $-1$, so the pairs remain.

Real silicon has the lattice constant used here, and its conduction minima lie roughly 0.85 of the way to X, as in the model. Its gap is roughly 1.1 eV, against 0.82 eV in the model, so the model's energies should not be trusted to better than a few tenths of an eV. The degeneracy does not depend on that error. Many-body corrections change the energies but preserve the pairing if the effective one-electron Hamiltonian keeps $A$ and $B$. In devices, shear strain is one departure from the ideal crystal to examine, since the sublattice shift above gives splittings of tens of meV. Interfaces, alloy disorder and lattice vibrations can also break the symmetry, and their effects were not sized.

## What to do in a calculation

- **Use X as a symmetry check.** For unstrained diamond-structure silicon without spin-orbit coupling, every level at X should be paired to numerical precision. If not, inspect the atomic coordinates first. Scaling the conduction result linearly, an error of $10^{-5}$ nm along $z$ gives about 0.6 meV.
- **Keep the real-space grid compatible.** The grid must map onto itself under $A$ and $B$. Use the same number of divisions along all three primitive vectors, because $B$ turns these vectors into combinations of one another. With atoms at 0 and $\boldsymbol\tau$, that number should also be a multiple of four, because $\boldsymbol\tau$ is one quarter of the sum of those vectors.
- **Do not expect a basis cutoff to split the pairs.** A spherical plane-wave cutoff centred on $\mathbf k+\mathbf G=0$ respects both operations. It does affect allowed splittings: raising it from 125 to 204 eV changes the zincblende conduction splitting by 1 meV.
- **Follow branches through X.** Along $\Gamma$–X and its continuation, bands sorted by energy have a kink at X where two branches cross. An effective mass fitted across that kink has no meaning, and smooth interpolation of the sorted energies is inaccurate there.
- **Sum spectra over both pairs.** At X a transition joins one pair to another. A diagonalizer may return any orthonormal combination within each pair, so a single matrix element is arbitrary. The sum of squared magnitudes over all four combinations of initial and final states is not. Summing over only one of the two pairs is not enough for every polarization.
- **In zincblende, check the sign of $C$ first.** An unsplit top valence level at X is required by symmetry when spin-orbit coupling is absent. It is not evidence that the sublattices are equivalent.

The numerical output below gives the model's inputs and the remaining digits.

## Calculated quantities

```
lattice constant a = 0.543 nm
kinetic unit hbar^2(2pi/a)^2/2m = 5.101 eV
plane waves at X = 116, cutoff = 125.0 eV
symmetric form factors (|G|^2: eV): {3: -2.86, 4: -2.2, 8: 0.54, 11: 1.09}
antisymmetric form factors (|G|^2: eV): {3: 1.0, 4: 0.7, 11: 0.1}
tau - B tau in units of a: [0.  0.5 0.5]
translation factor at X = -1.000
Random potentials, multiplicities found:
  diamond at X: [2] levels: 58
  diamond at L: [1, 2]
  monatomic fcc at X: [1, 2]
  zincblende at X, C2z=+1: [1]
  zincblende at X, C2z=-1: [2]
Silicon-like model at X, energies from valence top at Gamma:
  lowest valence: -8.340, -8.340 eV, C2z=+1
    first-order splitting 2|v| = 3.291 eV
    slope |u| = 0.6983 eV nm
  top valence: -3.005, -3.005 eV, C2z=-1
    first-order splitting 2|v| = 0.000 eV
    slope |u| = 0.0000 eV nm
  conduction: 0.949, 0.949 eV, C2z=+1
    first-order splitting 2|v| = 0.373 eV
    slope |u| = 0.1539 eV nm
Zincblende model at X, from its own valence top at Gamma:
  lowest valence: -9.835, -6.576 eV
  top valence: -2.694, -2.694 eV
  conduction: 1.420, 1.808 eV
  full splitting, lowest valence = 3.259 eV
  full splitting, conduction = 0.388 eV
diamond conduction minimum at k = 0.854 (2pi/a)
  its energy above valence top = 0.820 eV
  its depth below the X level = 0.129 eV
two-band test: s = 0.01, q = 0.005 (2pi/a)
  formula 0.01820 eV, direct 0.01820 eV
Coupling of plane waves (0,0,1) and (0,0,-1):
  direct: diamond 0.000, zincblende 0.700 eV
  size of each diamond second-order path = 4.090 eV^2
  |sum of 4 paths|: diamond 0.000 eV^2
  |sum of 4 paths|: zincblende 11.440 eV^2
Neglected effects:
  spin-orbit splitting set at Gamma = 0.040 eV
  spread within diamond quartets at X = 3.0e-13 eV
  largest spin-orbit shift of 3 X levels = 0.027 meV
  zincblende top-valence spin-orbit split = 8.799 meV
  sublattice shift along z = 0.001 nm splits diamond levels:
    lowest valence 87.42 meV
    top valence 49.13 meV
    conduction 58.18 meV
  larger cutoff = 204.1 eV changes the zincblende
    conduction splitting by 1.05 meV
```
